# Choosing the slice thickness for a graded Mo/Si interface: test program

```python
# RESULT UNDER TEST: replacing a smooth permittivity eps(z) by its midpoint value
# in uniform slices of thickness h gives a reflection amplitude with error O(h^2).
# For s polarization the leading error is
#   -(i h^2/(48 k1)) * { integral q' (E^2)' dz + [q' E^2]_edges },
# q = k0^2 eps - kx^2, k1 = incident normal wavenumber, E = exact field for
# unit incident amplitude. Lengths are nm, wavenumbers 1/nm, time factor exp(-i w t).
# State (F,G): F = E, G = F' for s; F = H, G = F'/eps for p.
# a = logistic interface width parameter; R = |r|^2 = reflectance.
from functools import reduce
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import minimize_scalar
from scipy.special import expit, gamma

wavelength, angle_deg = 13.5, 6.0
a, film, window = 0.25, 6.0, 12.0
n_mo, n_si = 1 - 0.076 + 0.0064j, 1 - 0.001 + 0.0018j  # rough typical values
eps_mo, eps_si = n_mo**2, n_si**2
periods, mo_fraction = 40, 0.4


def make_wave(lam=wavelength, angle=angle_deg, pol="s"):
    k0 = 2 * np.pi / lam
    return k0, k0 * np.sin(np.deg2rad(angle)), pol


def normal_k(eps, wave):
    return np.sqrt(wave[0]**2 * eps - wave[1]**2 + 0j)


def outgoing_ratio(eps, wave):
    return 1j * normal_k(eps, wave) / (eps if wave[2] == "p" else 1)


def sliced_matrix(eps, h, wave):
    """Matrix taking the state at the bottom to the state at the top."""
    eps = np.asarray(eps, dtype=complex)
    kz = normal_k(eps, wave)
    p = eps if wave[2] == "p" else np.ones_like(eps)
    c, s = np.cos(kz * h), np.sin(kz * h)
    mats = np.array([[c, -p * s / kz], [kz * s / p, c]]).transpose(2, 0, 1)
    return reduce(np.matmul, mats)


def integrate_state(eps_fn, length, wave, start, dense=False):
    """Integrate the continuous equations from bottom to top, without slices."""
    def rhs(z, y):
        eps = eps_fn(z)
        p = eps if wave[2] == "p" else 1.0
        q = wave[0]**2 * eps - wave[1]**2
        return np.array([p * y[1], -q / p * y[0]])
    sol = solve_ivp(rhs, (length, 0), np.array(start, complex), method="DOP853",
                    rtol=1e-12, atol=1e-14, max_step=0.1, dense_output=dense)
    assert sol.success
    return sol


def continuous_matrix(eps_fn, length, wave):
    return np.column_stack([integrate_state(eps_fn, length, wave, v).y[:, -1]
                            for v in ([1, 0], [0, 1])])


def amplitude(matrix, eps_in, eps_out, wave):
    F, G = matrix @ np.array([1, outgoing_ratio(eps_out, wave)])
    g = outgoing_ratio(eps_in, wave)
    return (g * F - G) / (g * F + G)


def interface_eps(z):
    return eps_si + (eps_mo - eps_si) * expit((z - film) / a)


def sliced_amplitude(count, wave, eps_in=1.0, rule="midpoint"):
    h = window / count
    left = np.arange(count) * h
    if rule == "average":
        u = (left - film) / a
        frac = a / h * (np.logaddexp(0, u + h / a) - np.logaddexp(0, u))
        eps = eps_si + (eps_mo - eps_si) * frac
    else:
        eps = interface_eps(left + (0.5 * h if rule == "midpoint" else 0))
    return amplitude(sliced_matrix(eps, h, wave), eps_in, eps_mo, wave)


def order(coarse_error, fine_error):
    return np.log2(abs(coarse_error) / abs(fine_error))


def error_coefficient(eps_fn, slope_fn, length, eps_in, wave):
    """Coefficient of h^2, from quadrature over the continuously integrated field."""
    sol = integrate_state(eps_fn, length, wave,
                          [1, outgoing_ratio(eps_mo, wave)], dense=True)
    z = np.linspace(0, length, 6001)
    F, G = sol.sol(z)
    g = outgoing_ratio(eps_in, wave)
    incident = (g * F[0] + G[0]) / (2 * g)
    F, G = F / incident, G / incident
    dq = wave[0]**2 * slope_fn(z)
    edges = dq[-1] * F[-1]**2 - dq[0] * F[0]**2
    return -1j / (48 * normal_k(eps_in, wave)) * (simpson(dq * 2 * F * G, x=z) + edges)


wave = make_wave()
k_vac, k_si, k_mo = [normal_k(e, wave) for e in (1.0, eps_si, eps_mo)]

# Closed-form logistic interface, then multiple reflections in the silicon film.
r_logistic = (gamma(2j * k_si * a) * gamma(-1j * (k_si + k_mo) * a)
              * gamma(1 - 1j * (k_si + k_mo) * a)
              / (gamma(-2j * k_si * a) * gamma(1j * (k_si - k_mo) * a)
                 * gamma(1 + 1j * (k_si - k_mo) * a)))
r_surface = (k_vac - k_si) / (k_vac + k_si)
echo = r_logistic * np.exp(2j * k_si * film)
r_closed = (r_surface + echo) / (1 + r_surface * echo)
r_ref = amplitude(continuous_matrix(interface_eps, window, wave), 1.0, eps_mo, wave)
assert abs(r_ref - r_closed) < 1e-9

# Order, symmetry and alternative sampling rules.
counts = [6, 12, 24, 48, 96, 192]
r_mid = {m: sliced_amplitude(m, wave) for m in counts}
order_s = order(r_mid[96] - r_ref, r_mid[192] - r_ref)
order_R = order(abs(r_mid[96])**2 - abs(r_ref)**2,
                abs(r_mid[192])**2 - abs(r_ref)**2)
assert abs(order_s - 2) < 0.05 and abs(order_R - 2) < 0.05
rich = [(4 * r_mid[2 * m] - r_mid[m]) / 3 - r_ref for m in (48, 96)]
order_rich = order(*rich)
assert abs(order_rich - 4) < 0.3
left_errors = [sliced_amplitude(m, wave, rule="left") - r_ref for m in (96, 192)]
order_left = order(*left_errors)
assert abs(order_left - 1) < 0.1
average_ratio = ((sliced_amplitude(192, wave, rule="average") - r_ref)
                 / (r_mid[192] - r_ref))
assert abs(average_ratio - 2) < 0.02

wave_p = make_wave(angle=30, pol="p")
r_p = amplitude(continuous_matrix(interface_eps, window, wave_p), 1.0, eps_mo, wave_p)
order_p = order(*[sliced_amplitude(m, wave_p) - r_p for m in (96, 192)])
assert abs(order_p - 2) < 0.1

# A sharp jump that never coincides with a slice boundary.
jump = window / 3
r_sharp = (k_si - k_mo) / (k_si + k_mo)
sharp_errors = []
for m in (64, 128):
    mid = (np.arange(m) + 0.5) * window / m
    eps = np.where(mid < jump, eps_si, eps_mo)
    r = amplitude(sliced_matrix(eps, window / m, wave), eps_si, eps_mo, wave)
    sharp_errors.append(r - r_sharp * np.exp(2j * k_si * jump))
order_jump = order(*sharp_errors)
assert abs(order_jump - 1) < 0.1

# Leading coefficient: logistic film and a ramp with nonzero edge slopes.
def logistic_slope(z):
    s = expit((z - film) / a)
    return (eps_mo - eps_si) * s * (1 - s) / a

coef = error_coefficient(interface_eps, logistic_slope, window, 1.0, wave)
coef_measured = (r_mid[192] - r_ref) / (window / 192)**2
assert abs(coef_measured / coef - 1) < 3e-3
ramp_width, ramp_count = 2.0, 32
def ramp_eps(z):
    return eps_si + (eps_mo - eps_si) * z / ramp_width
def ramp_slope(z):
    return np.full(len(z), (eps_mo - eps_si) / ramp_width)
ramp_coef = error_coefficient(ramp_eps, ramp_slope, ramp_width, eps_si, wave)
ramp_ref = amplitude(continuous_matrix(ramp_eps, ramp_width, wave), eps_si, eps_mo, wave)
ramp_h = ramp_width / ramp_count
ramp_mid = (np.arange(ramp_count) + 0.5) * ramp_h
ramp_r = amplitude(sliced_matrix(ramp_eps(ramp_mid), ramp_h, wave), eps_si, eps_mo, wave)
ramp_measured = (ramp_r - ramp_ref) / ramp_h**2
assert abs(ramp_measured / ramp_coef - 1) < 3e-3

# Slice-size rule and small-width reduction for the buried interface.
R_buried = abs(echo)**2
k2_mean = (k_si * k_mo).real
buried_error = abs(sliced_amplitude(48, wave, eps_si))**2 / R_buried - 1
rule_error = -k2_mean * (window / 48)**2 / 3
assert abs(buried_error / rule_error - 1) < 0.03
h_target = np.sqrt(3e-3 / k2_mean)
m_target = int(np.ceil(window / h_target))
target_error = abs(sliced_amplitude(m_target, wave, eps_si))**2 / R_buried - 1
assert abs(target_error) < 1.03e-3
sigma = np.pi * a / np.sqrt(3)
reduction = abs(r_logistic / r_sharp)**2
reduction_gauss = abs(np.exp(-2 * k_si * k_mo * sigma**2))**2
assert abs(reduction / reduction_gauss - 1) < 0.01


# Periodic mirror: each cell starts and ends at the centre of a silicon layer.
def cell_eps(z, d, width=a, densify=0.0, loss=1.0):
    shifts = np.arange(-2, 3) * d
    x = np.asarray(z)[..., None] - shifts
    lo, hi = d * (1 - mo_fraction) / 2, d * (1 + mo_fraction) / 2
    f = np.sum(expit((x - lo) / width) - expit((x - hi) / width), axis=-1)
    chi_si = (n_si.real + 1j * loss * n_si.imag)**2 - 1
    chi_mo = (n_mo.real + 1j * loss * n_mo.imag)**2 - 1
    return 1 + (chi_si + (chi_mo - chi_si) * f) * (1 + densify * 4 * f * (1 - f))


def mirror_R(d, count=60, wv=wave, oxide=0.0, **changes):
    z = (np.arange(count) + 0.5) * d / count
    matrix = np.linalg.matrix_power(
        sliced_matrix(cell_eps(z, d, **changes), d / count, wv), periods)
    if oxide:
        matrix = sliced_matrix([eps_oxide], oxide, wv) @ matrix
    loss = changes.get("loss", 1.0)
    substrate = (n_si.real + 1j * loss * n_si.imag)**2
    return abs(amplitude(matrix, 1.0, substrate, wv))**2


def best_mirror(**changes):
    fit = minimize_scalar(lambda d: -mirror_R(d, **changes), bounds=(6.85, 7.15),
                          method="bounded", options={"xatol": 1e-5})
    return fit.x, -fit.fun


eps_oxide = (1 - 0.022 + 0.011j)**2  # rough silicon dioxide value
d_best, R_best = best_mirror()
assert 6.86 < d_best < 7.14
d = round(d_best, 2)
cell = continuous_matrix(lambda z: cell_eps(z, d), d, wave)
R_mirror = abs(amplitude(np.linalg.matrix_power(cell, periods), 1.0, eps_si, wave))**2
mirror_counts = [8, 16, 32, 64, 128]
mirror_errors = {m: mirror_R(d, m) - R_mirror for m in mirror_counts}
order_mirror = order(mirror_errors[64], mirror_errors[128])
assert abs(order_mirror - 2) < 0.1
R_ideal = best_mirror(width=1e-6)[1]
assert R_ideal > R_best

# Trial changes to this stack; period is reoptimized for changes of structure.
# The oxide result depends strongly on the top silicon thickness (half a layer here).
# The mid-mixture result depends strongly on the Mo fraction, even in sign; it scales
# the susceptibility of the mixed zone and does not model silicide growth.
rough, densify, oxide, loss, band = 0.2, 0.25, 1.5, 1.1, 0.02
rough_width = np.sqrt(a**2 + 3 * rough**2 / np.pi**2)
change_rough = best_mirror(width=rough_width)[1] - R_best
change_dense = best_mirror(densify=densify)[1] - R_best
change_oxide = best_mirror(oxide=oxide)[1] - R_best
change_loss = best_mirror(loss=loss)[1] - R_best
lams = wavelength * np.linspace(1 - band / 2, 1 + band / 2, 41)
band_R = [mirror_R(d, wv=make_wave(lam=x)) for x in lams]
change_band = simpson(band_R, x=lams) / (lams[-1] - lams[0]) - mirror_R(d)
change_pol = mirror_R(d, wv=make_wave(pol="p")) - mirror_R(d)

energy = constants.h * constants.c / (wavelength * 1e-9 * constants.e)
print(f"Wavelength {wavelength} nm; photon energy {energy:.2f} eV; angle {angle_deg} deg")
print(f"Rough index Mo {n_mo:.4f}; Si {n_si:.4f} (dimensionless)")
print(f"Permittivity Mo {eps_mo:.6f}; Si {eps_si:.6f} (dimensionless)")
print(f"Film {film} nm; window {window} nm; a {a} nm; rms width {sigma:.4f} nm")
print(f"Normal wavenumber Si {k_si:.6f}; Mo {k_mo:.6f} 1/nm")
print(f"Film r, continuous equations: {r_ref:.9f} (dimensionless)")
print(f"Film R, continuous equations: {100*abs(r_ref)**2:.7f} %")
print(f"Difference from closed-form r: {abs(r_ref-r_closed):.1e} (dimensionless)")
print("Film: slices | h (nm) | R (%) | relative R error (%) | abs r error")
for m in counts:
    R = abs(r_mid[m])**2
    print(f"{m:4d} | {window/m:.4f} | {100*R:.7f} | "
          f"{100*(R/abs(r_ref)**2-1):+.5f} | {abs(r_mid[m]-r_ref):.3e}")
print(f"Observed order, s: r {order_s:.4f}; R {order_R:.4f}")
print(f"Observed order, p at 30 deg: r {order_p:.4f}")
print(f"Observed order after extrapolation: {order_rich:.4f}")
print(f"Observed order, left sampling: {order_left:.4f}; misplaced jump: {order_jump:.4f}")
print(f"Average/midpoint error ratio: {average_ratio.real:.5f} (real part)")
print(f"Film error coefficient, formula: {coef:.7f} 1/nm^2")
print(f"Film error coefficient, slicing: {coef_measured:.7f} 1/nm^2")
print(f"Ramp width {ramp_width} nm; slice {ramp_h:.4f} nm")
print(f"Ramp error coefficient, formula: {ramp_coef:.7f} 1/nm^2")
print(f"Ramp error coefficient, slicing: {ramp_measured:.7f} 1/nm^2")
print(f"Buried interface, h=0.25 nm: R error {100*buried_error:.4f} %, "
      f"rule {100*rule_error:.4f} %")
print(f"Slice for 0.1 % R error by rule: {h_target:.4f} nm")
print(f"Check with {m_target} slices: R error {100*target_error:.4f} %")
print(f"Graded/sharp buried R: exact {reduction:.5f}, exponential {reduction_gauss:.5f}")
print(f"Mirror: {periods} periods, Mo fraction {mo_fraction}, best period {d_best:.4f} nm")
print(f"Mirror R at period {d:.2f} nm, continuous equations: {100*R_mirror:.5f} %")
print(f"Best R: sharp {100*R_ideal:.3f} %; graded {100*R_best:.3f} %")
print("Mirror: slices per period | h (nm) | R error (percentage points)")
for m in mirror_counts:
    print(f"{m:4d} | {d/m:.4f} | {100*mirror_errors[m]:+.6f}")
print(f"Observed mirror order in R: {order_mirror:.4f}")
print("Trial changes to this stack, effect on mirror R in percentage points:")
print(f"Extra roughness {rough} nm: {100*change_rough:+.3f}")
print(f"Susceptibility raised {100*densify:.0f} % at mid-mixture: {100*change_dense:+.3f}")
print(f"Added oxide {oxide} nm, index {np.sqrt(eps_oxide):.3f}: {100*change_oxide:+.3f}")
print(f"Absorption indices raised {100*(loss-1):.0f} %: {100*change_loss:+.3f}")
print(f"Flat source band of full width {100*band:.0f} %: {100*change_band:+.3f}")
print(f"p instead of s polarization at {angle_deg} deg: {100*change_pol:+.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Wavelength 13.5 nm; photon energy 91.84 eV; angle 6.0 deg
Rough index Mo 0.9240+0.0064j; Si 0.9990+0.0018j (dimensionless)
Permittivity Mo 0.853735+0.011827j; Si 0.997998+0.003596j (dimensionless)
Film 6.0 nm; window 12.0 nm; a 0.25 nm; rms width 0.4534 nm
Normal wavenumber Si 0.462404+0.000842j; Mo 0.427289+0.002998j 1/nm
Film r, continuous equations: 0.025693886-0.026824997j (dimensionless)
Film R, continuous equations: 0.1379756 %
Difference from closed-form r: 4.3e-13 (dimensionless)
Film: slices | h (nm) | R (%) | relative R error (%) | abs r error
   6 | 2.0000 | 0.1478880 | +7.18411 | 1.311e-03
  12 | 1.0000 | 0.1335116 | -3.23537 | 6.059e-04
  24 | 0.5000 | 0.1358131 | -1.56731 | 2.922e-04
  48 | 0.2500 | 0.1374245 | -0.39943 | 7.426e-05
  96 | 0.1250 | 0.1378377 | -0.09998 | 1.857e-05
 192 | 0.0625 | 0.1379411 | -0.02500 | 4.644e-06
Observed order, s: r 1.9998; R 1.9996
Observed order, p at 30 deg: r 1.9999
Observed order after extrapolation: 4.0090
Observed order, left sampling: 0.9996; misplaced jump: 1.0000
Average/midpoint error ratio: 1.99987 (real part)
Film error coefficient, formula: -0.0008207+0.0008602j 1/nm^2
Film error coefficient, slicing: -0.0008206+0.0008602j 1/nm^2
Ramp width 2.0 nm; slice 0.0625 nm
Ramp error coefficient, formula: -0.0015082-0.0016937j 1/nm^2
Ramp error coefficient, slicing: -0.0015083-0.0016938j 1/nm^2
Buried interface, h=0.25 nm: R error -0.4105 %, rule -0.4116 %
Slice for 0.1 % R error by rule: 0.1232 nm
Check with 98 slices: R error -0.0986 %
Graded/sharp buried R: exact 0.85230, exponential 0.85002
Mirror: 40 periods, Mo fraction 0.4, best period 6.9552 nm
Mirror R at period 6.96 nm, continuous equations: 70.99042 %
Best R: sharp 73.464 %; graded 70.991 %
Mirror: slices per period | h (nm) | R error (percentage points)
   8 | 0.8700 | -0.965824
  16 | 0.4350 | -0.195336
  32 | 0.2175 | -0.048648
  64 | 0.1087 | -0.012150
 128 | 0.0544 | -0.003037
Observed mirror order in R: 2.0004
Trial changes to this stack, effect on mirror R in percentage points:
Extra roughness 0.2 nm: -0.490
Susceptibility raised 25 % at mid-mixture: +0.066
Added oxide 1.5 nm, index 0.978+0.011j: -2.037
Absorption indices raised 10 %: -2.206
Flat source band of full width 2 %: -1.083
p instead of s polarization at 6.0 deg: -0.762
ALL CHECKS PASSED
```
